# Substrate memory and deposition noise in the roughness spectrum of films: test program

```python
"""Roughness spectrum of a film grown under linear Langevin dynamics.
Result under test, for each spatial frequency f:
  S(d) = S_sub exp(-2 a d) + Omega (1 - exp(-2 a d)) / (2 a)
S: two-dimensional PSD (nm^4); d: deposited thickness (nm);
a: amplitude relaxation rate per thickness (1/nm), here nu*(2 pi f)^4;
Omega: volume of one independently arriving growth unit (nm^3).
The rms height follows from sigma^2 = 2 pi integral f S df.
"""
import numpy as np
from scipy.integrate import trapezoid
from scipy.optimize import brentq

rng = np.random.default_rng(731)
periods, period = 40, 7.0
thickness = periods * period
omega, nu = 0.05, 10.0
sub_rms, sub_length = 0.20, 8.0
wavelength = 13.5
sub_zero = 4 * np.pi * sub_length**2 * sub_rms**2


def rate(f):
    return nu * (2 * np.pi * f)**4


def substrate(f):
    return sub_zero / (1 + (2 * np.pi * f * sub_length)**2)**2


def noise_psd(a, d, volume=omega):
    x = np.maximum(2 * a * d, 1e-25)
    return volume * d * (-np.expm1(-x) / x)


def film_psd(initial, a, d, volume=omega):
    return initial * np.exp(-2 * a * d) + noise_psd(a, d, volume)


def rms(f, psd):
    return np.sqrt(trapezoid(2 * np.pi * f**2 * psd, np.log(f)))


# Discrete random arrivals with real-space relaxation on a periodic lattice.
side, pixel, runs, step = 48, 5.0, 64, 1.0
test_substrate = 30.0


def laplacian(h):
    return (np.roll(h, 1, -1) + np.roll(h, -1, -1) + np.roll(h, 1, -2)
            + np.roll(h, -1, -2) - 4 * h) / pixel**2


def modes(h):
    return np.fft.fft2(h) * pixel / side


height = rng.normal(size=(runs, side, side)) * np.sqrt(test_substrate) / pixel
start = modes(height)
mean_count = pixel**2 * step / omega
n_steps = int(round(thickness / step))
for i in range(n_steps):
    arrivals = rng.poisson(mean_count, height.shape) * omega / pixel**2
    height = height - step * nu * laplacian(laplacian(height))
    height += arrivals - step
    if i + 1 == n_steps // 2:
        middle = modes(height)
end = modes(height)
impulse = np.zeros((side, side))
impulse[0, 0] = 1.0
lattice_rate = np.fft.fft2(nu * laplacian(laplacian(impulse))).real
lattice_rate = np.maximum(lattice_rate, 0.0)
x = 2 * lattice_rate * thickness
measured = np.mean(np.abs(end)**2, axis=0)
predicted = film_psd(test_substrate, lattice_rate, thickness)
spectrum_ratios = []
for low, high in [(1e-6, 0.5), (0.5, 3.0), (3.0, 20.0)]:
    pick = (x > low) & (x < high)
    spectrum_ratios.append(np.mean(measured[pick] / predicted[pick]))
# Tolerances cover about four standard errors of the finite ensemble.
assert np.all(np.abs(np.array(spectrum_ratios) - 1) < 0.12), spectrum_ratios

pick = (x > 0.5) & (x < 3.0)
memory = np.mean((start.conj() * end).real, axis=0)
memory_law = test_substrate * np.exp(-lattice_rate * thickness)
memory_ratio = memory[pick].sum() / memory_law[pick].sum()
replica = np.mean((middle.conj() * end).real, axis=0)
replica_law = (film_psd(test_substrate, lattice_rate, thickness / 2)
               * np.exp(-lattice_rate * thickness / 2))
replica_ratio = replica[pick].sum() / replica_law[pick].sum()
assert abs(memory_ratio - 1) < 0.12, memory_ratio
assert abs(replica_ratio - 1) < 0.12, replica_ratio

noise_end = end - np.exp(-lattice_rate * thickness) * start
noise_mid = middle - np.exp(-lattice_rate * thickness / 2) * start
early = (x > 1e-6) & (x < 0.1)
late = (x > 8) & (x < 20)
growth = [np.sum(np.abs(noise_end[:, p])**2)
          / np.sum(np.abs(noise_mid[:, p])**2) for p in (early, late)]
assert abs(growth[0] - 2) < 0.3 and abs(growth[1] - 1) < 0.12, growth

# Deposition-noise rms by quadrature against its closed form, and its growth law.
f = np.geomspace(1e-7, 1e3, 20001)
noise_rms = rms(f, noise_psd(rate(f), thickness))
noise_closed = np.sqrt(omega / 8 * np.sqrt(2 * thickness / (np.pi * nu)))
assert abs(noise_rms / noise_closed - 1) < 1e-4
rms_growth = rms(f, noise_psd(rate(f), 4 * thickness)) / noise_rms
assert abs(rms_growth - 4**0.25) < 1e-3
damped_rms = rms(f, substrate(f) * np.exp(-2 * rate(f) * thickness))
top = film_psd(substrate(f), rate(f), thickness)
top_rms = rms(f, top)
assert abs(rms(f, substrate(f)) / sub_rms - 1) < 1e-4

# Frequency that separates roughening from smoothing.
f_cross = brentq(lambda q: film_psd(substrate(q), rate(q), thickness)
                 - substrate(q), 0.01, 0.05)
s = np.sqrt(omega / (2 * nu * sub_zero))
f_cross_closed = np.sqrt(s / (1 - s * sub_length**2)) / (2 * np.pi)
assert abs(f_cross / f_cross_closed - 1) < 1e-6

# Alternating materials with the same thickness-averaged parameters.
mo_part = 0.4
nu_mo, nu_si, omega_mo, omega_si = 4.0, 14.0, 0.08, 0.03
assert abs(mo_part * nu_mo + (1 - mo_part) * nu_si - nu) < 1e-12
assert abs(mo_part * omega_mo + (1 - mo_part) * omega_si - omega) < 1e-12


def layered(freq):
    psd = substrate(freq)
    for _ in range(periods):
        psd = film_psd(psd, rate(freq) * nu_mo / nu,
                       mo_part * period, omega_mo)
        psd = film_psd(psd, rate(freq) * nu_si / nu,
                       (1 - mo_part) * period, omega_si)
    return psd


cell = 0.001
depth = (np.arange(int(round(thickness / cell))) + 0.5) * cell
in_mo = (depth % period) < mo_part * period
f_check = 0.03
local_rate = (2 * np.pi * f_check)**4 * np.where(in_mo, nu_mo, nu_si)
exponent = np.cumsum(local_rate) * cell
remaining = exponent[-1] - exponent + local_rate * cell / 2
direct = substrate(f_check) * np.exp(-2 * exponent[-1]) + cell * np.sum(
    np.where(in_mo, omega_mo, omega_si) * np.exp(-2 * remaining))
assert abs(layered(f_check) / direct - 1) < 1e-4

# Leading zero-frequency PSD added by growth along the local normal.
k = np.geomspace(1e-4, 20, 1500)[:, None]
tau = np.linspace(0, thickness, 601)[None, :]
a_k = nu * k**4
history = film_psd(substrate(k / (2 * np.pi)), a_k, tau)
inner = trapezoid(history**2 * noise_psd(a_k, thickness - tau, 1.0),
                  tau[0], axis=1)
normal_added = trapezoid(k[:, 0]**5 * inner / (2 * np.pi), k[:, 0])

# Same quantity from the variance of sampled Gaussian growth histories.
box, samples, interval = 256.0, 2000, 10.0
m = np.arange(-16, 17)
mx, my = np.meshgrid(m, m)
half = ((my > 0) | ((my == 0) & (mx > 0))) & (mx**2 + my**2 <= 256)
k_half = 2 * np.pi / box * np.sqrt(mx[half]**2 + my[half]**2)


def complex_normal():
    z = rng.standard_normal((2, samples, k_half.size))
    return (z[0] + 1j * z[1]) / np.sqrt(2)


a_half = nu * k_half**4
amplitude = complex_normal() * np.sqrt(substrate(k_half / (2 * np.pi)))
decay = np.exp(-a_half * interval)
kick = np.sqrt(noise_psd(a_half, interval))
n_intervals = int(round(thickness / interval))
extra_height = np.zeros(samples)
for i in range(n_intervals + 1):
    weight = interval * (0.5 if i in (0, n_intervals) else 1.0)
    extra_height += weight * (np.abs(amplitude)**2 @ k_half**2) / box**2
    if i < n_intervals:
        amplitude = decay * amplitude + kick * complex_normal()
normal_sampled = np.var(extra_height) * box**2
# Allows for sampling error, the finite box and the finite thickness step.
assert abs(normal_sampled / normal_added - 1) < 0.18, (
    normal_sampled, normal_added)

# Remaining model sensitivities.
band = np.geomspace(0.001, 1 / wavelength, 4001)
band_sub = rms(band, substrate(band))
band_top = rms(band, film_psd(substrate(band), rate(band), thickness))
band_layered = rms(band, layered(band))
k_relax = (2 * nu * thickness)**-0.25
nu_second = nu * k_relax**2
band_second = rms(band, film_psd(
    substrate(band), nu_second * (2 * np.pi * band)**2, thickness))
band_thicker = rms(band, film_psd(
    substrate(band), rate(band), 1.1 * thickness))
atomic_spacing = 0.3
f_slope = np.geomspace(1e-7, 1 / (2 * atomic_spacing), 10001)
slope = rms(f_slope, (2 * np.pi * f_slope)**2
            * film_psd(substrate(f_slope), rate(f_slope), thickness))

print(f"Periods: {periods}; period: {period:.1f} nm")
print(f"Total thickness d: {thickness:.0f} nm")
print(f"Growth-unit volume Omega: {omega:.3f} nm^3")
print(f"Relaxation coefficient nu: {nu:.1f} nm^3")
print(f"Substrate rms: {sub_rms:.3f} nm; length: {sub_length:.1f} nm")
print(f"Substrate PSD at f=0: {sub_zero:.2f} nm^4")
print(f"Noise PSD at f=0, Omega*d: {omega * thickness:.2f} nm^4")
print(f"Frequency where 2ad=1: {k_relax / (2 * np.pi):.5f} 1/nm")
print("Spectrum: f in 1/nm; PSD columns in nm^4")
print("f       substrate  damped     noise      total")
for q in (0.001, 0.01, 0.02, 0.03, 0.05):
    a = rate(q)
    damped = substrate(q) * np.exp(-2 * a * thickness)
    noise = noise_psd(a, thickness)
    print(f"{q:.3f}  {substrate(q):10.4g} {damped:10.3g} "
          f"{noise:10.4g} {damped + noise:10.4g}")
print("f (1/nm)  power factor  1/(2a) (nm)  Omega/(2a) (nm^4)")
for q in (0.001, 0.01, 0.02, 0.03, 0.05):
    a = rate(q)
    print(f"{q:.3f}  {np.exp(-2 * a * thickness):12.4g} "
          f"{1 / (2 * a):12.4g} {omega / (2 * a):12.4g}")
print(f"Roughening/smoothing boundary: {f_cross:.5f} 1/nm")
print(f"Damped substrate rms: {damped_rms:.4f} nm")
print(f"Deposition-noise rms: {noise_rms:.4f} nm")
print(f"Top-surface rms: {top_rms:.4f} nm = {top_rms * 1000:.1f} pm")
print(f"Noise rms ratio, 4d to d: {rms_growth:.4f}")
print(f"Wavelength: {wavelength:.1f} nm; band: 0.001 to "
      f"{1 / wavelength:.4f} 1/nm")
print(f"Band rms, substrate: {band_sub:.4f} nm")
print(f"Band rms, uniform model: {band_top:.4f} nm")
print(f"Trial Mo: nu={nu_mo:.1f} nm^3, Omega={omega_mo:.2f} nm^3")
print(f"Trial Si: nu={nu_si:.1f} nm^3, Omega={omega_si:.2f} nm^3")
print(f"Mo thickness fraction: {mo_part:.2f}")
print(f"Band rms, alternating layers: {band_layered:.4f} nm")
for q in (0.01, 0.03, 0.05):
    change = layered(q) / film_psd(substrate(q), rate(q), thickness) - 1
    print(f"Layered PSD change at {q:.2f} 1/nm: {100 * change:.2f} %")
print(f"Second-power coefficient: {nu_second:.4f} nm")
print(f"Band rms, second-power relaxation: {band_second:.4f} nm")
print(f"Band rms, 10% more deposit: {band_thicker:.4f} nm")
print(f"Top-surface rms slope, {atomic_spacing:.1f} nm atomic spacing: {slope:.4f} rad")
print(f"Normal-growth added PSD at f=0: {normal_added:.4f} nm^4")
print(f"Same, relative to linear PSD: "
      f"{100 * normal_added / (sub_zero + omega * thickness):.3f} %")
print(f"Same, sampled/formula: {normal_sampled / normal_added:.3f}")
print("Lattice/formula PSD, 2ad below 0.5, 0.5-3, 3-20: "
      + ", ".join(f"{r:.3f}" for r in spectrum_ratios))
print(f"Lattice/formula substrate memory: {memory_ratio:.3f}")
print(f"Lattice/formula replication: {replica_ratio:.3f}")
print(f"Lattice noise ratio d to d/2, early: {growth[0]:.3f}")
print(f"Lattice noise ratio d to d/2, saturated: {growth[1]:.3f}")
print("OK")
```

Running it gives:

```
Periods: 40; period: 7.0 nm
Total thickness d: 280 nm
Growth-unit volume Omega: 0.050 nm^3
Relaxation coefficient nu: 10.0 nm^3
Substrate rms: 0.200 nm; length: 8.0 nm
Substrate PSD at f=0: 32.17 nm^4
Noise PSD at f=0, Omega*d: 14.00 nm^4
Frequency where 2ad=1: 0.01840 1/nm
Spectrum: f in 1/nm; PSD columns in nm^4
f       substrate  damped     noise      total
0.001       32.01         32         14      46.01
0.010        20.5       18.8      13.41      32.19
0.020       7.958       1.97      7.544      9.514
0.030       3.001    0.00255      1.979      1.981
0.050      0.6009   1.23e-24     0.2566     0.2566
f (1/nm)  power factor  1/(2a) (nm)  Omega/(2a) (nm^4)
0.001             1    3.208e+07    1.604e+06
0.010        0.9164         3208        160.4
0.020        0.2475        200.5        10.03
0.030     0.0008506        39.61         1.98
0.050      2.04e-24        5.133       0.2566
Roughening/smoothing boundary: 0.02264 1/nm
Damped substrate rms: 0.1269 nm
Deposition-noise rms: 0.1624 nm
Top-surface rms: 0.2061 nm = 206.1 pm
Noise rms ratio, 4d to d: 1.4142
Wavelength: 13.5 nm; band: 0.001 to 0.0741 1/nm
Band rms, substrate: 0.1929 nm
Band rms, uniform model: 0.2035 nm
Trial Mo: nu=4.0 nm^3, Omega=0.08 nm^3
Trial Si: nu=14.0 nm^3, Omega=0.03 nm^3
Mo thickness fraction: 0.40
Band rms, alternating layers: 0.2010 nm
Layered PSD change at 0.01 1/nm: -0.02 %
Layered PSD change at 0.03 1/nm: -4.15 %
Layered PSD change at 0.05 1/nm: -27.23 %
Second-power coefficient: 0.1336 nm
Band rms, second-power relaxation: 0.2547 nm
Band rms, 10% more deposit: 0.2056 nm
Top-surface rms slope, 0.3 nm atomic spacing: 0.0440 rad
Normal-growth added PSD at f=0: 0.9770 nm^4
Same, relative to linear PSD: 2.116 %
Same, sampled/formula: 1.027
Lattice/formula PSD, 2ad below 0.5, 0.5-3, 3-20: 0.987, 1.029, 1.011
Lattice/formula substrate memory: 1.059
Lattice/formula replication: 1.059
Lattice noise ratio d to d/2, early: 2.100
Lattice noise ratio d to d/2, saturated: 0.961
OK
```
